\section*{Wafer curvature from the spacing of two reflected laser beams}

\section*{The arrangement}

Two parallel laser beams, a distance $d=10.0$ mm apart, fall on a wafer close to normal incidence. After reflection they travel $L=1$ m to a detector, which stands perpendicular to the reflected beams and records the distance $D$ between the two spots. The wafer then bends, and $D$ is read again.

The curvature of the reflecting face in the plane of the two beams is $\kappa=1/R$. It is counted positive when the face is convex, that is, when it bulges towards the light. The curvature is uniform between the two spots, and $d\ll |R|$. Unless a part says otherwise, incidence is normal and the incoming beams are parallel.

\section*{Part (a): spot spacing and curvature}

\textbf{Question.} Find $D$ for a wafer of curvature $\kappa$, to first order in $\kappa$. State what has been neglected.

\textbf{Answer.} Put the origin midway between the spots on the wafer, with $x$ along the surface and $z$ towards the light. Near the origin the surface is
\begin{equation}
z=-\tfrac12\kappa x^2,\qquad \frac{dz}{dx}=-\kappa x .
\end{equation}
The normal is perpendicular to the surface, so it points along $(\kappa x,1)$. It leans from the $z$ axis towards positive $x$ by an angle $\theta$ with $\tan\theta=\kappa x$, or $\theta\simeq\kappa x$.

The incoming direction is $\mathbf v=(0,-1)$ and the unit normal is $\mathbf n=(\sin\theta,\cos\theta)$. Reflection reverses the component of $\mathbf v$ along $\mathbf n$:
\begin{align}
\mathbf w&=\mathbf v-2(\mathbf v\cdot\mathbf n)\mathbf n
=(0,-1)+2\cos\theta\,(\sin\theta,\cos\theta)\nonumber\\
&=(2\sin\theta\cos\theta,\;2\cos^2\theta-1)=(\sin2\theta,\cos2\theta).
\end{align}
A surface tilt $\theta$ therefore turns the reflected beam by $2\theta$. The beam that struck at $x$ meets the detector plane $z=L$ at
\begin{equation}
X=x+\left(L+\tfrac12\kappa x^2\right)\tan2\theta\simeq x+2L\kappa x .
\end{equation}
The beams strike at $x=\pm d/2$. Subtracting their positions gives
\begin{equation}
D=d\,(1+2L\kappa).
\label{eq:spacing}
\end{equation}
Two things were dropped: the extra path $\kappa d^2/8$ compared with $L$, and corrections of relative order $\theta^2$ from the small-angle forms.

\section*{Part (b): the radius}

\textbf{Question.} The wafer is flat at first, and the spacing then changes by 0.1 percent. Show that the radius of curvature has changed from infinity to 2 km. Does the size of the change tell whether the face became convex or concave?

\textbf{Answer.} For the flat wafer $\kappa=0$, so $R$ is infinite and $D=d$. After bending, Eq.~\eqref{eq:spacing} gives
\begin{equation}
\frac{\Delta D}{d}=2L\kappa=\frac{2L}{R}.
\end{equation}
The beam spacing has cancelled from the right-hand side. Hence
\begin{equation}
|R|=\frac{2L}{|\Delta D/d|}=\frac{2\times1\ \mathrm{m}}{0.001}=2000\ \mathrm{m}=2\ \mathrm{km}.
\end{equation}

The size of the change does not fix the sign of $R$. A larger spacing means diverging beams and a convex face; a smaller spacing means converging beams and a concave face. There is also a strongly concave solution, with $1+2L\kappa\simeq-1$ and $|R|\simeq1$ m, for which the beams cross before the detector. It is excluded if the spots have not changed places.

The angles are small. The surface directions at the two spots differ by $d/R=5$ $\mu$rad, the reflected beams open by twice that, 10 $\mu$rad, and over 1 m the spacing changes by 10 $\mu$m. Since $|R|$ is inversely proportional to $|\Delta D|$, a small relative error in $\Delta D$ gives an equal relative error in $R$. Knowing $R$ to 1 percent thus requires $\Delta D$ to 0.1 $\mu$m.

A ray trace on a circular mirror, without small-angle approximations, also gives 2000.000 m for a 0.1 percent widening. The formula lies below it by a fraction $6.3\times10^{-9}$. This is the neglected extra path: $d^2/(8RL)=10^{-4}/(8\times2000\times1)=6.3\times10^{-9}$.

\section*{Part (c): how near is near-normal?}

\textbf{Question.} Both beams now arrive at an angle $\alpha$ to the normal and lie in the plane of incidence. Their perpendicular spacing is still $d$. Find the change of spot spacing to first order in $\kappa$, and the correction to part (b) at $\alpha=5^\circ$.

\textbf{Answer.} A pair of beams with perpendicular spacing $d$ strikes the surface at $x_\pm=\pm d/(2\cos\alpha)$. There the normal has turned by $\kappa x_\pm$, so the reflected beam has turned by $2\kappa x_\pm$.

The two paths to the detector are unequal. The central reflected direction is $(\sin\alpha,\cos\alpha)$, and the striking points lie a distance $x_\pm\sin\alpha=\pm\frac d2\tan\alpha$ along it. The remaining paths are $L\mp\frac d2\tan\alpha$. The difference between the two spot displacements is
\begin{align}
\Delta D&=\frac{\kappa d}{\cos\alpha}\left(L-\frac d2\tan\alpha\right)
+\frac{\kappa d}{\cos\alpha}\left(L+\frac d2\tan\alpha\right)\nonumber\\
&=\frac{2L\kappa d}{\cos\alpha}.
\end{align}
The path differences cancel. The small depth $\kappa x^2/2$ of the surface is the same at both points; it shifts both spots equally and leaves their spacing unchanged to this order. Therefore
\begin{equation}
|R|=\frac{2L}{|\Delta D/d|\,\cos\alpha}.
\end{equation}
At $\alpha=0$ this returns the earlier result. At $5^\circ$ a given curvature produces a signal 0.38 percent larger than at normal incidence. A measured change of 0.1 percent then means $|R|=2008$ m, which is still 2 km at the accuracy of the statement. At large $\alpha$ the footprint $d/\cos\alpha$ grows, and the result fails once the footprint leaves the region of uniform curvature.

\section*{Part (d): what if the start is imperfect?}

\textbf{Question.} Return to normal incidence. The wafer has an initial curvature $\kappa_0$, and the incoming beams diverge by a small angle $\varepsilon$, with spacing $d$ at the wafer. Which quantity do two readings of $D$ determine? Could a single reading replace them?

\textbf{Answer.} Each incoming beam leans outwards by $\varepsilon/2$. Reflection from a flat face preserves this outward lean, and the curvature adds $2\kappa x=\kappa d$ on each side. The reflected beams open by $\varepsilon+2\kappa d$ in total, so to first order
\begin{equation}
D=d+L(\varepsilon+2\kappa d).
\end{equation}
Let $D_0$ belong to $\kappa_0$ and $D_1$ to $\kappa_0+\Delta\kappa$. The divergence and the initial curvature cancel in the difference:
\begin{equation}
D_1-D_0=2Ld\,\Delta\kappa .
\label{eq:difference}
\end{equation}
Two readings determine the \emph{change of curvature}. For the numbers of part (b), and a convex change, it is
\begin{equation}
\Delta\kappa=\frac{0.001}{2\times1\ \mathrm m}=5\times10^{-4}\ \mathrm{m^{-1}} .
\end{equation}
This equals $1/R$ if the wafer was flat at the start. The words ``from infinity'' in part (b) are thus a needed condition.

If the change is divided by the first reading instead of by $d$, then
\begin{equation}
\frac{D_1}{D_0}-1=\frac{2L\,\Delta\kappa}{1+2L\kappa_0+L\varepsilon/d}.
\label{eq:ratio}
\end{equation}
The denominator is 1 for a flat wafer and parallel beams.

A single reading contains $d$, $\varepsilon$ and the total curvature together. It can replace the pair only if $d$, $\varepsilon$ and $\kappa_0$ are all known so well that their uncertainties change $D$ by much less than the signal. For example, on a flat wafer a divergence
\begin{equation}
\varepsilon=\frac{2d}{R}=\frac{2\times0.010}{2000}=10\ \mu\mathrm{rad}
\end{equation}
gives the same 0.1 percent excess of $D$ over $d$ as a 2 km radius. If the divergence stays fixed between two readings, it enters through $L\varepsilon/d=0.001$ in Eq.~\eqref{eq:ratio}, and alters the inferred curvature change by just 0.1 percent of itself.

\section*{Part (e): the stress in a film}

\textbf{Question.} The bending was caused by an AlN film of thickness $h_f=100$ nm on the reflecting face of a silicon wafer of thickness $h_s=725$ $\mu$m and diameter 200 mm. The spacing increased. The biaxial modulus of the wafer, $M_s=180$ GPa, is the in-plane stress per unit strain when both in-plane strains are equal and the faces are free. Derive the relation between film stress and curvature for $h_f\ll h_s$, and find the stress.

\textbf{Answer.} Take the stress $\sigma$ to be uniform, equal in both in-plane directions, and positive in tension. The wafer is free to bend equally in both directions. Measure $z$ from its midplane towards the film. In a convex wafer a line at height $z$ lies on a circle of radius $R+z$ instead of $R$, so bending stretches it by $z/R=\kappa z$. With a uniform strain $e_0$ added, the wafer stress is $M_s(e_0+\kappa z)$.

No external force or moment acts. The film carries a force per width $\sigma h_f$ at height $h_s/2$, to leading order in $h_f/h_s$. The balance of forces is
\begin{equation}
\int_{-h_s/2}^{h_s/2}M_s(e_0+\kappa z)\,dz+\sigma h_f
=M_sh_se_0+\sigma h_f=0,
\end{equation}
which fixes $e_0$. In the balance of moments about the midplane the $e_0$ term vanishes, because its integrand is odd:
\begin{equation}
\int_{-h_s/2}^{h_s/2}M_s(e_0+\kappa z)z\,dz+\sigma h_f\frac{h_s}{2}
=\frac{M_sh_s^3}{12}\kappa+\frac{\sigma h_fh_s}{2}=0 .
\end{equation}
Solving for the curvature gives Stoney's relation in the present sign convention:
\begin{equation}
\kappa=-\frac{6\sigma h_f}{M_sh_s^2}.
\label{eq:stoney}
\end{equation}
A film in compression pushes outwards on its face of the wafer and makes that face convex. The increased spacing means $\kappa=+5\times10^{-4}$ m$^{-1}$, so
\begin{align}
\sigma h_f&=-\frac{(180\times10^9)(725\times10^{-6})^2(5\times10^{-4})}{6}
=-7.88\ \mathrm{N/m},\\
\sigma&=\frac{-7.88\ \mathrm{N/m}}{100\times10^{-9}\ \mathrm m}\simeq-79\ \mathrm{MPa}.
\end{align}
The film is under a compressive stress of about 79 MPa. With wafer radius $a=0.100$ m, the height difference between centre and edge is $\kappa a^2/2=2.5$ $\mu$m.

The finite film thickness matters little here. Minimizing the elastic energy of both layers, with a film modulus $M_f=450$ GPa and the same unrelaxed film force, gives a curvature 0.12 percent below Eq.~\eqref{eq:stoney}.

\section*{Part (f): gravity and temperature}

\textbf{Question.} The wafer lies horizontally, film upwards, supported around its edge, with the spots near its centre. Estimate the curvature due to its weight, using isotropic plate theory with Poisson ratio $\nu=0.28$ and density 2330 kg/m$^3$. Then find the effect of a temperature difference through the wafer and of uniform heating. Take the thermal expansion coefficients as $\alpha_s=2.6$ ppm/K for silicon and $\alpha_f=4.2$ ppm/K for AlN. Which of these effects threaten the measurement?

\textbf{Answer: gravity.} Let $\phi(r)$ be the upward slope of the plate at radius $r$. Its radial and tangential curvatures, positive for a bowl, are $\phi'$ and $\phi/r$. Hooke's law with free faces, integrated through the thickness, gives the moments per length
\begin{equation}
m_r=B\left(\phi'+\nu\frac{\phi}{r}\right),\quad
m_t=B\left(\frac{\phi}{r}+\nu\phi'\right),\quad
B=\frac{Eh_s^3}{12(1-\nu^2)},
\end{equation}
where $E$ is Young's modulus. A disc of radius $r$ has weight $\pi r^2q$, with $q$ the weight per area. It is held up by a force per length $qr/2$ on its rim. Consider a small sector of opening angle $d\psi$ between $r$ and $r+dr$. The moments on its two curved edges differ by $(rm_r)'\,dr\,d\psi$, and those on its two straight edges, which are not quite parallel, add $-m_t\,dr\,d\psi$. The vertical forces act downwards on the inner edge and upwards on the outer edge, and form a couple $(qr/2)\,r\,dr\,d\psi$ that turns the sector in the same sense as a positive $m_r$ on the outer edge. The sum must vanish, so $(rm_r)'-m_t=-r(qr/2)$. Inserting the moments, the terms in $\nu$ cancel and
\begin{equation}
B\left(r\phi''+\phi'-\frac{\phi}{r}\right)
=Br\left(\phi'+\frac{\phi}{r}\right)'=-\frac{qr^2}{2}.
\end{equation}
Dividing by $Br$ and integrating gives $\phi'+\phi/r=2C-qr^2/(4B)$, with $C$ a constant. The left side is $(r\phi)'/r$. A second integration, with $\phi$ finite at the centre, gives
\begin{equation}
\phi=Cr-\frac{qr^3}{16B}.
\end{equation}
The central curvature is $C$. A simply supported edge has $m_r(a)=0$, hence
\begin{equation}
C(1+\nu)=\frac{(3+\nu)qa^2}{16B}.
\end{equation}
For an isotropic plate $M_s=E/(1-\nu)$, so $B(1+\nu)=M_sh_s^3/12$. The size of the central curvature is therefore
\begin{equation}
\kappa_g=\frac{3(3+\nu)qa^2}{4M_sh_s^3}.
\end{equation}
The weight per area is the density times $gh_s$, or $q=16.6$ Pa. This gives about $5.9\times10^{-3}$ m$^{-1}$, a radius near 170 m. It is about 12 times the film signal. Replacing $\nu$ by 0.06, the value for another direction in silicon, lowers it by 6.7 percent; this gauges the neglected anisotropy but does not solve the anisotropic plate. With the cubic elastic constants of a (001) wafer the central curvature lies between the two values, near $5.7\times10^{-3}$ m$^{-1}$, about 4 percent below the isotropic estimate.

Seen from above the sagging wafer is concave, so $\kappa_0=-\kappa_g$. If the support is unchanged, the sag of the bare wafer cancels in Eq.~\eqref{eq:difference}. This relies on linear plate theory, in which the two curvatures add. It is a good approximation here because the central sag, about 24 $\mu$m, is small compared with $h_s$; stretching of the midplane alters the film signal by about 0.1 percent. The cancellation is not perfect when the film is deposited between the readings: the film stiffens the wafer by a fraction of about $3M_fh_f/(M_sh_s)=0.1$ percent, which changes the sag by about 1 percent of the film signal. This small change is neglected here. Dividing by the first reading leaves the factor in Eq.~\eqref{eq:ratio}:
\begin{equation}
\frac{D_1}{D_0}-1=\frac{0.001}{1-2\times1\times5.9\times10^{-3}}=0.1012\ \text{percent},
\end{equation}
which is 1.2 percent above the flat-start signal. If the support changes between readings, the error can exceed the signal itself.

\textbf{Answer: temperature.} Let the film side be hotter by $\Delta T$, with a linear profile through the wafer. The free thermal strain then varies as $\alpha_s\Delta T\,z/h_s$. Bending with $\kappa=\alpha_s\Delta T/h_s$ accommodates it without stress. The film signal is imitated by
\begin{equation}
\Delta T=\frac{\kappa h_s}{\alpha_s}
=\frac{(5\times10^{-4})(725\times10^{-6})}{2.6\times10^{-6}}\simeq0.14\ \mathrm K .
\end{equation}

Under uniform heating the thick wafer imposes its own expansion on the film. The film would expand more, so its stress changes by $-M_f(\alpha_f-\alpha_s)$ per kelvin. Equation~\eqref{eq:stoney} turns this into
\begin{equation}
\frac{d\kappa}{dT}=\frac{6M_f(\alpha_f-\alpha_s)h_f}{M_sh_s^2}
\simeq4.6\times10^{-6}\ \mathrm{m^{-1}\,K^{-1}},
\end{equation}
or about 0.9 percent of the signal per kelvin. Near room temperature this is an overestimate: the value taken for AlN is typical of an average over several hundred degrees, whereas that for silicon belongs to room temperature, where the two materials differ less. A changed support is thus a serious threat, while a uniform drift of 1 K is a small correction. The danger from a temperature difference through the wafer depends on the heat flow. With a thermal conductivity of about 150 W\,m$^{-1}$\,K$^{-1}$ for silicon near room temperature, 0.14 K across the wafer requires about 29 kW/m$^2$. The effect is therefore small for a wafer a few kelvin warmer than the room air, but it can exceed the signal when the wafer is strongly heated from one side, as it may be during film growth.

\textbf{Relation to a real wafer.} The material values are rough ones for AlN on silicon. The modulus $M_s=180$ GPa and the two Poisson ratios belong to a (001) wafer. A (111) wafer, often used for AlN, has $M_s\approx229$ GPa, and the same curvature would then mean a stress of about 100 MPa. At the same stress, a 1 $\mu$m film would give ten times the curvature and a radius near 200 m. Real films may also break the assumption of equal stress in all in-plane directions. One pair of beams then gives the curvature in one plane only. If the directions of largest and smallest curvature are known, two pairs of beams placed along them show the difference. For small errors the stress inherits the relative errors of the curvature change, of $M_s$ and of $h_f$, and twice that of $h_s$. The numerical output below lists the main values used; the thermal conductivity is given only in part (f).

\section*{Computed results}
\begin{verbatim}
OPTICS
distance to detector L            1.000 m
beam spacing d                    10.0 mm
relative change of spacing        0.100 percent
change of spacing                 10.00 um
slope difference between spots    5.000 urad
opening of reflected beams, traced 10.000 urad
curvature change                  5.000e-04 1/m
radius from formula               2000.000 m = 2.000 km
radius from ray tracing           2000.000 m
formula minus tracing, relative   -6.3e-09
signal excess at 5 deg incidence  0.38 percent
divergence imitating the signal   10.00 urad
AlN FILM ON SILICON, ROUGH TYPICAL INPUTS
wafer thickness                   725 um
wafer diameter                    200 mm
film thickness                    100 nm
biaxial modulus, silicon          180 GPa
biaxial modulus, AlN              450 GPa
thermal expansion, silicon        2.6 ppm/K
thermal expansion, AlN            4.2 ppm/K
density, silicon                  2330 kg/m^3
Poisson ratio, two directions     0.28 and 0.06
FILM RESULTS (tension positive)
film force per width              -7.88 N/m
film stress                       -78.8 MPa
bow, centre to edge               2.50 um
NEGLECTED EFFECTS
finite film thickness, curvature  -0.12 percent
wafer weight per area             16.57 Pa
gravity curvature at centre       5.94e-03 1/m
gravity radius at centre          168 m
gravity curvature / signal        11.9
its drop with low Poisson ratio   6.7 percent
spacing change on sagging wafer   0.1012 percent
excess over flat-start signal     1.20 percent
through-wafer dT giving signal    0.139 K
curvature from uniform heating    4.57e-06 1/m per K
same, relative to signal          0.91 percent per K
\end{verbatim}
